# Cost of Bethe-Salpeter optical spectra: diagonalization versus Lanczos iteration: a numerical check

```python
"""BSE cost estimate, 4 valence x 4 conduction bands x 20^3 k points (Hartree units).
Tests: counted Householder/FFT loops vs formulas; Chebyshev series by quadrature;
FFT product vs matrix from the definition; Lanczos moments and error bound.
The spectral peak and the largest errors are taken on 601 frequencies. Without
reorthogonalization, rounding affects the printed digits of the errors from M = 200 on."""
import numpy as np, sympy as sp
from scipy import fft
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants
HA_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(1)
def crand(*s): return rng.normal(size=s) + 1j*rng.normal(size=s)
nv, nc, n, L0 = 4, 4, 8, 20
width, eta, eps, rate, bandw = 0.6, 0.004, 0.01, 1e12, 1e11

# ---- 1. Householder diagonalization with counted inner-loop multiply-adds
Ns, ms = sp.symbols("N m", positive=True, integer=True)
red = sp.expand(sp.summation(2*ms**2 + ms, (ms, 2, Ns-1)))
back = sp.expand(sp.summation(2*ms*Ns, (ms, 2, Ns-1)))
assert sp.limit((red + back)/Ns**3, Ns, sp.oo) == sp.Rational(5, 3)
nt = 30
A0 = crand(nt, nt); A0 = A0 + A0.conj().T
A = np.tril(A0); refl = []; c_red = c_back = 0   # only the lower triangle is kept
for k in range(nt-2):
    x = A[k+1:, k].copy(); m = len(x); B = A[k+1:, k+1:]
    al = -x[0]/abs(x[0])*np.linalg.norm(x)
    v = x.copy(); v[0] -= al; v /= np.linalg.norm(v); refl.append(v)
    p = np.zeros(m, complex)
    for i in range(m):
        for j in range(m):
            p[i] += (B[i, j] if j <= i else np.conj(B[j, i]))*v[j]; c_red += 1
    p *= 2; q = p - np.vdot(v, p)*v
    for i in range(m):
        for j in range(i+1):
            B[i, j] -= v[i]*np.conj(q[j]); c_red += 1
            B[i, j] -= q[i]*np.conj(v[j]); c_red += 1
    A[k+1:, k] = 0; A[k+1, k] = al
off = np.diag(A, -1)
lam, Z = eigh_tridiagonal(np.diag(A).real, abs(off))
Z = np.concatenate([[1], np.cumprod(off/abs(off))])[:, None]*Z
for v in refl[::-1]:
    m = len(v)
    for col in range(nt):
        s = 0
        for i in range(m): s += np.conj(v[i])*Z[nt-m+i, col]; c_back += 1
        s *= 2
        for i in range(m): Z[nt-m+i, col] -= s*v[i]; c_back += 1
assert abs(A0 @ Z - Z*lam).max() < 1e-10 and abs(lam - np.linalg.eigvalsh(A0)).max() < 1e-10
assert c_red == red.subs(Ns, nt) and c_back == back.subs(Ns, nt)

# ---- 2. radix-2 FFT with counted flops (butterfly: 6 + 2 + 2)
cnt = [0]
def myfft(x):
    if len(x) == 1: return x
    e, o, h2 = myfft(x[::2]), myfft(x[1::2]), len(x)//2
    out = np.zeros(len(x), complex)
    for j in range(h2):
        t = np.exp(-2j*np.pi*j/len(x))*o[j]; out[j] = e[j] + t; out[j+h2] = e[j] - t; cnt[0] += 10
    return out
x = crand(256); assert abs(myfft(x) - np.fft.fft(x)).max() < 1e-11 and cnt[0] == 5*256*8

# ---- 3. Chebyshev series of the resolvent and the step bound
h = width/2; r0 = np.exp(np.arcsinh(eta/h))
def bound(M, W):
    r = np.exp(np.arcsinh(2*eta/W)); return 4/eta*r**(-2.0*M)/(1 - 1/r)
omega = np.linspace(0, width, 601); zs = omega + 1j*eta
zt = (zs - h)/h; st = np.sqrt(zt-1)*np.sqrt(zt+1)
assert abs(zt + st).min() >= r0 - 1e-12 and abs(st).min() >= eta/h
th = (np.arange(6000) + 0.5)*np.pi/6000          # aliasing ~ r0^-12000, negligible
for i in (5, 300, 450):
    for nn in (0, 7, 100):
        quad = 2*np.mean(np.cos(nn*th)/(zt[i] - np.cos(th)))
        assert abs(quad - 2/st[i]*(zt[i] + st[i])**(-nn)) < 1e-10
M = 1
while bound(M, width) > eps/width: M += 1
M_est = width/(4*eta)*np.log(2*width**2/(eta**2*eps))
assert abs(M - M_est) < 0.01*M

# ---- 4. model insulator; norm bounds put the spectrum in [0.026, 0.594] Ha
onsite = np.array([-0.09, -0.06, -0.03, 0.0, 0.25, 0.28, 0.31, 0.34])
hop = [crand(n, n) for _ in range(3)]; hop = [0.012*t/np.linalg.norm(t, 2) for t in hop]
pos = rng.random((n, 3)); w0 = 0.08
V = rng.normal(size=(n, n)); V = V @ V.T; V *= 0.01/np.linalg.norm(V, 2)
D = crand(n, n); D = D + D.conj().T
class Model:
    def __init__(s, L):
        s.L, s.Nk = L, L**3
        idx = np.indices((L, L, L)).reshape(3, -1).T
        s.k = 2*np.pi*idx/L; s.R = (idx + L//2) % L - L//2
        hk = sum(np.exp(1j*s.k[:, d])[:, None, None]*hop[d] for d in range(3))
        e, U = np.linalg.eigh(hk + hk.conj().transpose(0, 2, 1) + np.diag(onsite))
        s.Uv, s.Uc = U[:, :, :nv].copy(), U[:, :, nv:].copy()
        s.E = e[:, nv:, None] - e[:, None, :nv]
        sep = s.R[:, None, None, :] + pos[None, :, None, :] - pos[None, None, :, :]
        s.W = w0/np.sqrt(1 + (sep**2).sum(-1))
        d = (s.Uc.conj().transpose(0, 2, 1) @ D @ s.Uv).ravel(); s.d = d/np.linalg.norm(d)
    def apply(s, x):                              # matrix-free H x
        X = x.reshape(s.Nk, nc, nv); g = (s.L,)*3 + (n, n)
        rho = s.Uc @ X @ s.Uv.conj().transpose(0, 2, 1)
        rho = fft.ifftn(rho.reshape(g), axes=(0, 1, 2)).reshape(s.Nk, n, n)
        exch = 2*V @ np.diag(rho[0])
        rho = -s.W*rho; rho[0] += np.diag(exch)
        sig = fft.fftn(rho.reshape(g), axes=(0, 1, 2)).reshape(s.Nk, n, n)
        return (s.E*X + s.Uc.conj().transpose(0, 2, 1) @ sig @ s.Uv).ravel()
def lanczos(mod, steps):
    a, b = [], []; qo = np.zeros_like(mod.d); q = mod.d; be = 0.0
    for _ in range(steps):
        w = mod.apply(q) - be*qo; a.append(np.vdot(q, w).real); w -= a[-1]*q
        be = np.linalg.norm(w); b.append(be); qo, q = q, w/be
    return np.array(a), np.array(b)
def contfrac(a, b, m):
    g = 1/(zs - a[m-1])
    for j in range(m-2, -1, -1): g = 1/(zs - a[j] - b[j]**2*g)
    return g
def needed(a, b, ref):
    trial = list(range(10, M, 10)) + [M]
    bad = [m for m in trial if abs(contfrac(a, b, m) - ref).max() > eps/width]
    return trial[trial.index(bad[-1]) + 1] if bad else trial[0]

m4 = Model(4); Nk = m4.Nk; Nsm = Nk*nc*nv        # dense matrix from the definition
H = np.diag(m4.E.ravel()).astype(complex); P = np.exp(-1j*m4.k @ m4.R.T)
u = np.einsum("kac,kbv->abkcv", m4.Uc.conj(), m4.Uv).reshape(n, n, Nsm)
for a_ in range(n):
    for b_ in range(n):
        Wq = (P*m4.W[:, a_, b_]) @ P.conj().T     # explicit lattice sum W(k-k')
        Wq = np.repeat(np.repeat(Wq, nc*nv, 0), nc*nv, 1)
        H -= np.outer(u[a_, b_], u[a_, b_].conj())*Wq/Nk
ud = np.array([u[a_, a_] for a_ in range(n)]); H += 2/Nk*ud.T @ V @ ud.conj()
assert H.nbytes == 16*Nsm**2 and abs(H - H.conj().T).max() < 1e-14
x = crand(Nsm); assert abs(H @ x - m4.apply(x)).max() < 1e-12
ev, Y = np.linalg.eigh(H); assert 0.026 < ev[0] and ev[-1] < 0.594
G = (abs(Y.conj().T @ m4.d)**2/(zs[:, None] - ev)).sum(1)
a4, b4 = lanczos(m4, M)
mm, sh = 5, 0.35                                  # moments about a shift, for precision
T = np.diag(a4[:mm] - sh) + np.diag(b4[:mm-1], 1) + np.diag(b4[:mm-1], -1)
y = m4.d.copy()
for j in range(2*mm + 1):
    gap = np.vdot(m4.d, y).real - np.linalg.matrix_power(T, j)[0, 0]
    target = np.prod(b4[:mm])**2 if j == 2*mm else 0.0
    assert abs(gap - target) < 1e-11*0.35**j and (j < 2*mm or abs(gap/target - 1) < 1e-6)
    y = H @ y - sh*y
errs = {m: abs(contfrac(a4, b4, m) - G).max() for m in (50, 100, 200, 300, M)}
for m in errs: assert errs[m] <= bound(m, ev[-1] - ev[0]) + 1e-9   # 1e-9: allowance for rounding
assert errs[M] < eps/width
need4 = needed(a4, b4, G)
m8 = Model(8); a8, b8 = lanczos(m8, M); need8 = needed(a8, b8, contfrac(a8, b8, M))

big = Model(L0); Nk = big.Nk; N = Nk*nc*nv       # five k blocks of one full-size column vs definition
k0, c0, v0 = 1234, 2, 1
e = np.zeros((Nk, nc, nv), complex); e[k0, c0, v0] = 1
col = big.apply(e.ravel()).reshape(Nk, nc, nv)
uc, uv = big.Uc[k0, :, c0], big.Uv[k0, :, v0].conj()
for k in (k0, 0, 1235, 4000, 7999):
    Wq = np.einsum("r,rab->ab", np.exp(-1j*big.R @ (big.k[k] - big.k[k0])), big.W)
    ker = -Wq*np.outer(uc, uv) + np.diag(2*V @ (uc*uv))
    ref = np.einsum("ac,ab,bv->cv", big.Uc[k].conj(), ker, big.Uv[k])/Nk + big.E[k]*e[k]
    assert abs(ref - col[k]).max() < 1e-13
fixed = 16*n*n*Nk + 8*n*n*Nk + 8*N               # U, W(R), transition energies
assert fixed == big.Uc.nbytes + big.Uv.nbytes + big.W.nbytes + big.E.nbytes

# ---- 5. worked example
f_red, f_back = 8*int(red.subs(Ns, N)), 8*int(back.subs(Ns, N)); f_diag = f_red + f_back
f_mv = 8*N**2; tri = 8*N*(N + 1)
f_tr, f_fft = 16*Nk*(n*nc*nv + n*n*nv), 10*n*n*Nk*np.log2(Nk)
f_free = f_tr + f_fft + 2*n*n*Nk + 4*N
mem_free = fixed + 2*16*n*n*Nk + 3*16*N
per_el = (n*nc*nc + n*nv*nv + n*n*nv*nv + n*nc*nc*nv*nv)/(nc*nv)**2
stream = sum(8*m*(m + 1) for m in range(2, N)); assert abs(stream/(8/3*N**3) - 1) < 1e-6
print(f"Nv = {nv}, Nc = {nc}, Nk = {Nk}, orbitals n = {n}, N = {N}")
print(f"N^2 = {N**2:.5e}, N^3 = {N**3:.5e}, log2 Nk = {np.log2(Nk):.3f}")
print(f"W = {width} Ha = {width*HA_EV:.2f} eV, eta = {eta} Ha = {eta*HA_EV:.4f} eV")
print(f"eps = {eps}, eps/W = {eps/width:.5f} 1/Ha, W/eta = {width/eta:.0f}")
print(f"rate = {rate:.0e} flop/s, bandwidth = {bandw:.0e} byte/s")
for lab, val, unit in [
    ("dense matrix", 16*N*N/1e9, "GB"), ("dense matrix", 16*N*N/2**30, "GiB"),
    ("one triangle", tri/1e9, "GB"), ("matrix + eigenvectors", 32*N*N/1e9, "GB"),
    ("beyond TDA (2N) matrix", 64*N*N/1e9, "GB"), ("one vector", 16*N/1e6, "MB"),
    ("reduction", f_red, "flop"), ("back-transformation", f_back, "flop"),
    ("diagonalization, lower bound", f_diag, "flop"), ("  time at peak rate", f_diag/rate/3600, "h"),
    ("one-stage reduction streams, lower bound", stream, "byte"), ("  streaming time, lower bound", stream/bandw/3600, "h"),
    ("ln r", np.log(r0), ""), ("1 - 1/r", 1 - 1/r0, ""), ("M from bound", M, "steps"),
    ("M closed estimate", M_est, "steps"), ("stored product", f_mv, "flop"),
    ("  compute time", f_mv/rate, "s"), ("  memory time (triangle)", tri/bandw, "s"),
    ("M stored products", M*f_mv, "flop"), ("  memory time", M*tri/bandw, "s"),
    ("flop ratio diag/Lanczos", f_diag/(M*f_mv), ""), ("break-even M", f_diag/f_mv, "steps"),
    ("time ratio peak diag/memory Lanczos", f_diag/rate/(M*tri/bandw), ""),
    ("direct-term kernel contraction per element", per_el, "cmadd"), ("direct-term kernel contraction, triangle", 4*per_el*N*N, "flop"),
    ("matrix-free band transforms", f_tr, "flop"), ("matrix-free FFTs", f_fft, "flop"),
    ("matrix-free product", f_free, "flop"), ("M matrix-free products", M*f_free, "flop"),
    ("ratio stored/free product", f_mv/f_free, ""), ("ratio diag/free Lanczos", f_diag/(M*f_free), ""),
    ("matrix-free memory", mem_free/1e6, "MB"), ("  U, and each of 2 work arrays", 16*n*n*Nk/1e6, "MB"),
    ("  W(R)", 8*n*n*Nk/1e6, "MB"), ("  energies", 8*N/1e6, "MB"),
    ("memory ratio dense/free", 16*N*N/mem_free, "")]:
    print(f"{lab} = {val:.5g} {unit}")
print(f"counted N={nt}: reduction {c_red}, back {c_back} cmadd; FFT L=256: {cnt[0]} flop")
print("model on-site energies (Ha):", onsite.tolist())
print(f"model: hopping norm 0.012 Ha, w0 = {w0} Ha, |V| = 0.01 Ha")
print(f"4^3 (N={Nsm}): spectrum {ev[0]:.4f} to {ev[-1]:.4f} Ha, min gap {m4.E.min():.4f} Ha")
print(f"4^3: peak of -Im G/pi = {(-G.imag/np.pi).max():.3f} 1/Ha")
for m in errs:
    print(f"M={m}: max|G-G_M| = {errs[m]:.2e}, bound(W=0.6) = {bound(m, width):.2e} 1/Ha")
print(f"steps needed (multiples of 10): 4^3 {need4}, 8^3 (N={m8.Nk*nc*nv}) {need8}")
print("ALL CHECKS PASSED")
```

Output:

```
Nv = 4, Nc = 4, Nk = 8000, orbitals n = 8, N = 128000
N^2 = 1.63840e+10, N^3 = 2.09715e+15, log2 Nk = 12.966
W = 0.6 Ha = 16.33 eV, eta = 0.004 Ha = 0.1088 eV
eps = 0.01, eps/W = 0.01667 1/Ha, W/eta = 150
rate = 1e+12 flop/s, bandwidth = 1e+11 byte/s
dense matrix = 262.14 GB
dense matrix = 244.14 GiB
one triangle = 131.07 GB
matrix + eigenvectors = 524.29 GB
beyond TDA (2N) matrix = 1048.6 GB
one vector = 2.048 MB
reduction = 1.1185e+16 flop
back-transformation = 1.6777e+16 flop
diagonalization, lower bound = 2.7962e+16 flop
  time at peak rate = 7.7672 h
one-stage reduction streams, lower bound = 5.5924e+15 byte
  streaming time, lower bound = 15.534 h
ln r = 0.013333 
1 - 1/r = 0.013244 
M from bound = 575 steps
M closed estimate = 574.48 steps
stored product = 1.3107e+11 flop
  compute time = 0.13107 s
  memory time (triangle) = 1.3107 s
M stored products = 7.5366e+13 flop
  memory time = 753.67 s
flop ratio diag/Lanczos = 371.01 
break-even M = 2.1333e+05 steps
time ratio peak diag/memory Lanczos = 37.101 
direct-term kernel contraction per element = 13 cmadd
direct-term kernel contraction, triangle = 8.5197e+11 flop
matrix-free band transforms = 4.9152e+07 flop
matrix-free FFTs = 6.6385e+07 flop
matrix-free product = 1.1707e+08 flop
M matrix-free products = 6.7317e+10 flop
ratio stored/free product = 1119.6 
ratio diag/free Lanczos = 4.1538e+05 
matrix-free memory = 35.84 MB
  U, and each of 2 work arrays = 8.192 MB
  W(R) = 4.096 MB
  energies = 1.024 MB
memory ratio dense/free = 7314.3 
counted N=30: reduction 17542, back 26040 cmadd; FFT L=256: 10240 flop
model on-site energies (Ha): [-0.09, -0.06, -0.03, 0.0, 0.25, 0.28, 0.31, 0.34]
model: hopping norm 0.012 Ha, w0 = 0.08 Ha, |V| = 0.01 Ha
4^3 (N=1024): spectrum 0.1717 to 0.4245 Ha, min gap 0.2278 Ha
4^3: peak of -Im G/pi = 8.964 1/Ha
M=50: max|G-G_M| = 1.36e+00, bound(W=0.6) = 1.99e+04 1/Ha
M=100: max|G-G_M| = 3.60e-02, bound(W=0.6) = 5.25e+03 1/Ha
M=200: max|G-G_M| = 2.36e-05, bound(W=0.6) = 3.65e+02 1/Ha
M=300: max|G-G_M| = 1.44e-08, bound(W=0.6) = 2.53e+01 1/Ha
M=575: max|G-G_M| = 5.38e-13, bound(W=0.6) = 1.66e-02 1/Ha
steps needed (multiples of 10): 4^3 120, 8^3 (N=8192) 120
ALL CHECKS PASSED
```
